# Height of a Ten-Nanometre Magnetic Cylinder for a Sixty-kT Shape Barrier

**Question.** A magnetic memory cell stores a bit in a solid circular cylinder of diameter $D=10$ nm and height $h$. Its magnetization is $M_s=1.4$ MA/m and its temperature is $T=300$ K. The two stored states are magnetized up and down along the cylinder axis $z$. Find the height at which the barrier between them is $60\,k_BT$.

Assume that the magnetization is uniform and keeps its magnitude while it rotates (coherent reversal). Apart from part (e), there is no applied field. Crystal and interface anisotropy are absent, so the barrier comes from shape alone. SI units are used, with $\tau=h/D$, $R=D/2$ and $V=\pi D^2h/4$.

## (a) Barrier and demagnetizing factor

*Express the barrier through the volume-averaged axial demagnetizing factor $N_z$, and state when the expression applies.*

**Answer.** A volume element at $\mathbf r'$ with magnetization $\mathbf M$ has the dipole potential $-\mathbf M\cdot\nabla\,(4\pi|\mathbf r-\mathbf r'|)^{-1}d^3r'$. Define

$$w(\mathbf r)=\int_V\frac{d^3r'}{4\pi|\mathbf r-\mathbf r'|}.$$

For uniform $\mathbf M$ the potential is $\phi=-\mathbf M\cdot\nabla w$, and the demagnetizing field $\mathbf H=-\nabla\phi$ has components

$$H_i=-\sum_j n_{ij}M_j,\qquad n_{ij}=-\partial_i\partial_jw.$$

Inside the body $\nabla^2w=-1$, so the trace of $n_{ij}$ is 1 at each interior point. The magnetostatic energy is

$$E=-\frac{\mu_0}{2}\int_V\mathbf M\cdot\mathbf H\,d^3r
=\frac{\mu_0V}{2}\sum_{ij}M_iN_{ij}M_j,\qquad
N_{ij}=\frac1V\int_Vn_{ij}\,d^3r.$$

The factor $\tfrac12$ counts each pair of dipoles once. The field varies from point to point, but the energy needs just its volume average. That average defines the magnetometric factors.

By the symmetry of the cylinder, $N_{ij}$ is diagonal with $N_x=N_y$. Averaging the trace gives $2N_x+N_z=1$. With $\theta$ the angle between $\mathbf M$ and the axis,

$$E(\theta)=\frac{\mu_0M_s^2V}{2}\left(N_z\cos^2\theta+N_x\sin^2\theta\right)
=\text{const}+\frac{\mu_0M_s^2V}{2}(N_x-N_z)\sin^2\theta .$$

Since $N_x-N_z=(1-N_z)/2-N_z=(1-3N_z)/2$, the energy at $\theta=90^\circ$ lies above that at $\theta=0$ by

$$\boxed{E_b=\frac{\mu_0M_s^2}{4}\,(1-3N_z)\,V}\qquad (N_z<1/3).$$

If $N_z>1/3$, the axial states are energy maxima. The moment then lies in the transverse plane and can turn there at no cost in this model, so the modulus of the formula is not a storage barrier.

## (b) The factor of a cylinder

*Derive $N_z(\tau)$ and its expansion for a tall cylinder. Check the tall and flat limits.*

**Answer.** With $\mathbf M$ along $z$, the magnetic charge sits on the end faces with densities $\pm M_s$. Integrating $-\int\mathbf M\cdot\mathbf H=\int\mathbf M\cdot\nabla\phi$ by parts turns the energy into that of these charges. Let

$$I(z)=\int\!\!\int\frac{d^2\rho\,d^2\rho'}{4\pi\sqrt{|\boldsymbol\rho-\boldsymbol\rho'|^2+z^2}}$$

be taken over two coaxial discs of radius $R$ a distance $z$ apart. Each face has self-term $I(0)$, and the two cross terms have opposite charges. Hence

$$\frac{\mu_0}{2}M_s^2VN_z=\frac{\mu_0}{2}M_s^2\,[2I(0)-2I(h)],\qquad
N_z=\frac{2[I(0)-I(h)]}{\pi R^2h}.$$

To find $I(z)$, Fourier transform the kernel in the plane. Its transform $G_k$ obeys $(k^2-d^2/dz^2)G_k=\delta(z)$, whose decaying solution is $e^{-k|z|}/(2k)$. The transform of a disc is $2\pi\int_0^R\rho J_0(k\rho)\,d\rho=2\pi RJ_1(kR)/k$. Therefore, with $q=kR$,

$$I(z)=\int_0^\infty\frac{k\,dk}{2\pi}\,\frac{4\pi^2R^2J_1^2(kR)}{k^2}\,\frac{e^{-kz}}{2k}
=\pi R^3\int_0^\infty\frac{J_1^2(q)}{q^2}\,e^{-qz/R}\,dq .$$

Using $2R/h=1/\tau$ and $h/R=2\tau$,

$$N_z=\frac1\tau\int_0^\infty\frac{J_1^2(q)}{q^2}\left(1-e^{-2\tau q}\right)dq. \tag{1}$$

**First term.** The value of $I(0)$ follows by building a disc from rings. At the edge of a disc of radius $r$, a chord at angle $\alpha$ to the diameter has length $2r\cos\alpha$. The edge potential of unit charge density is thus

$$\frac1{4\pi}\int_{-\pi/2}^{\pi/2}2r\cos\alpha\,d\alpha=\frac r\pi .$$

Adding a ring of area $2\pi r\,dr$ changes the double integral by twice the product of area and potential, $dI=4r^2dr$. Thus $I(0)=4R^3/3$, and comparison with $I(0)=\pi R^3\int J_1^2q^{-2}dq$ gives $\int_0^\infty J_1^2q^{-2}dq=4/(3\pi)$.

**Second term.** Squaring the power series of $J_1$ gives sums of products of binomial coefficients, which Vandermonde's identity evaluates:

$$J_1^2(q)=\sum_{k=0}^\infty\frac{(-1)^k(2k+2)!}{k!\,(k+2)!\,[(k+1)!]^2}\left(\frac q2\right)^{2k+2}.$$

With $\int_0^\infty q^{2k}e^{-2\tau q}dq=(2k)!/(2\tau)^{2k+1}$, the $k$-th term of $\int J_1^2q^{-2}e^{-2\tau q}dq$ is

$$a_k=\frac{(-1)^k(2k+2)!\,(2k)!}{k!\,(k+2)!\,[(k+1)!]^2\,2^{2k+2}(2\tau)^{2k+1}},$$

so that

$$a_0=\frac1{8\tau},\qquad
\frac{a_{k+1}}{a_k}=-\frac1{\tau^2}\,\frac{(k+\frac12)(k+\frac32)}{(k+2)(k+3)} .$$

For $\tau>1$ the series of absolute values converges, which permits the termwise integration. The hypergeometric series ${}_2F_1(-\tfrac12,\tfrac12;2;x)=1-x/8+\dots$ with $x=-1/\tau^2$ has the same ratios from its second term onward, and that term is $1/(8\tau^2)=a_0/\tau$. The sum is therefore $\tau({}_2F_1-1)$, and

$$\boxed{N_z=1+\frac{4}{3\pi\tau}-{}_2F_1\!\left(-\tfrac12,\tfrac12;2;-\tfrac1{\tau^2}\right)}$$

Both sides are analytic for $\operatorname{Re}\tau>0$, so the result holds for all $\tau>0$. For a tall cylinder

$$N_z=\frac{4}{3\pi\tau}-\frac1{8\tau^2}+\frac1{64\tau^4}-\frac5{1024\tau^6}+\dots \tag{2}$$

**Limits.** As $\tau\to\infty$, $N_z\to4/(3\pi\tau)$: the two faces no longer interact, and their fixed self-energy is shared over a growing volume. As $\tau\to0$, equation (1) gives $N_z\to2\int_0^\infty J_1^2q^{-1}dq$. The Bessel derivatives $J_0'=-J_1$ and $J_1'=J_0-J_1/q$ give

$$\frac{d}{dq}(J_0^2+J_1^2)=-\frac{2J_1^2}{q},\qquad\text{so}\qquad \int_0^\infty\frac{J_1^2}{q}\,dq=\frac12 .$$

Thus $N_z\to1$, as for a thin film magnetized along its normal.

## (c) Is there one height?

*Show that each positive barrier belongs to one height.*

**Answer.** Since $V=\pi D^3\tau/4$, the condition on the barrier becomes

$$g(\tau)\equiv\tau(1-3N_z)=s,\qquad s=\frac{16E_b}{\pi\mu_0M_s^2D^3}. \tag{3}$$

From (1),

$$g=\tau-3\int_0^\infty\frac{J_1^2}{q^2}(1-e^{-2\tau q})\,dq,$$

$$g'=1-6\int_0^\infty\frac{J_1^2}{q}e^{-2\tau q}dq,\qquad
g''=12\int_0^\infty J_1^2e^{-2\tau q}dq>0 .$$

The function starts at $g(0)=0$ with slope $1-6\cdot\tfrac12=-2$. Its slope rises steadily towards $+1$. So $g$ first falls below zero, passes through one minimum, crosses zero once and then increases without bound. Each $s>0$ has one solution.

The zero lies at $\tau=0.9065$, or $h=9.07$ nm for this diameter. At this height the cylinder has no shape anisotropy within the uniform model. A shorter one has no stable axial states, and a taller one has a barrier.

## (d) The height

*Solve for $h$, check the answer, and find how fast the barrier changes with height. What barrier would the demagnetizing factor at the centre have given?*

**Answer.** The required energy is $60\,k_BT=2.485\times10^{-19}$ J, and $\mu_0M_s^2/4=6.158\times10^5$ J/m³. With $\pi D^3/4=7.854\times10^{-25}$ m³,

$$s=\frac{2.485\times10^{-19}}{(6.158\times10^5)(7.854\times10^{-25})}=0.5139 .$$

Multiplying (2) by $3\tau$ and inserting it in (3) gives a form suited to iteration:

$$\tau=s+\frac4\pi-\frac{3}{8\tau}+\frac{3}{64\tau^3}-\frac{15}{1024\tau^5}.$$

Starting from $s+4/\pi=1.7871$, successive values are 1.5847, 1.5608, 1.5576, 1.5572 and 1.5571. Near the solution the right-hand side has derivative

$$\frac{3}{8\tau^2}-\frac{9}{64\tau^4}+\frac{75}{1024\tau^6}\approx0.14,$$

so each step cuts the error about sevenfold. The full hypergeometric equation gives $\tau=1.5574$, hence

$$\boxed{h=15.6\ \text{nm}}$$

The small difference from the iterated value comes from cutting off the series. By the ratio in (b), the first omitted term in $N_z$ is $35/(16384\tau^8)\approx6\times10^{-5}$, which is about the size of the difference between the full value 0.22335 and the four-term value 0.22329; later terms of the alternating series reduce it slightly.

**Substitution.** The volume is 1223 nm³ and $1-3N_z=0.3300$, so

$$E_b=(6.158\times10^5)(0.3300)(1.223\times10^{-24})\ \text{J}=2.485\times10^{-19}\ \text{J}.$$

A separate real-space integration used the overlap area of displaced discs for the end charges, and the charges $M_s\cos\varphi$ on the curved side for transverse magnetization. It gave $N_x=0.3883$, in agreement with $(1-N_z)/2$, and an energy difference of $60.00\,k_BT$. This tests both the factor and the trace rule.

**Sensitivity.** At fixed $D$, $M_s$ and $T$, the slope is $dE_b/dh=10.1\,k_BT$ per nanometre. A barrier proportional to height would have slope $60/15.57=3.9\,k_BT$ per nanometre. The actual slope is larger because added height also lowers $N_z$.

**Centre factor.** A disc with charge density $M_s$ produces an axial field $(M_s/2)[1-a/\sqrt{a^2+R^2}]$ at distance $a$. At the centre $a=h/2$, and the fields of the two oppositely charged faces add, so

$$N_{\text{centre}}=1-\frac{\tau}{\sqrt{1+\tau^2}}=0.1585 .$$

Using this in the barrier formula at the same height would give

$$60\,k_BT\times\frac{1-3(0.1585)}{1-3(0.2234)}\approx95\,k_BT .$$

This is 59 % above the correct coherent barrier. The centre is farther from the charged faces than most of the body, and its field does not represent the average that enters the energy.

## (e) An opposing field

*Find the barrier when a flux density $B=\mu_0H=20$ mT opposes the stored moment.*

**Answer.** Let $\theta=0$ be the stored state and $b=M_sVB$. Up to a constant,

$$E(\theta)=E_b\sin^2\theta+b\cos\theta,\qquad
E'(\theta)=\sin\theta\,(2E_b\cos\theta-b).$$

For $b<2E_b$ the maximum lies at $\cos\theta=b/(2E_b)$, where $E=E_b+b^2/(4E_b)$. Subtracting the initial energy $b$ gives

$$\Delta E=E_b-b+\frac{b^2}{4E_b}=E_b\left(1-\frac{B}{B_k}\right)^2,\qquad
B_k=\frac{2E_b}{M_sV}.$$

Here $B_k=0.290$ T, so the barrier is $60(1-0.020/0.290)^2=52\,k_BT$. A field of 7 % of $B_k$ removes 13 % of the barrier, because the leading loss is $2B/B_k$. At $B=B_k$ the stored state loses its stability.

## (f) Limits of the model

*Assess the assumption of uniform magnetization, and place the result beside a real memory cell.*

**Answer.** Exchange resists nonuniformity over the length $\sqrt{2A/(\mu_0M_s^2)}$. For a rough exchange stiffness $A=15$ pJ/m this is 3.5 nm. The diameter is almost three times larger, so some bending of the magnetization is possible and its effect has to be calculated.

A three-dimensional model with cubic cells, exchange and point-dipole interactions was relaxed in two states. One was magnetized along the axis. The other was transverse, with a symmetry imposed that forbids a net axial moment. With cells of 0.985 nm, relaxation lowered the axial state by $1.67\,k_BT$ and the transverse state by $1.11\,k_BT$. Since the lower end of the barrier falls farther, the barrier rises by about $0.6\,k_BT$. Cells of 1.443 nm change this figure by less than $0.1\,k_BT$. These figures are not converged to the digits shown. With exact cell-to-cell interactions, the true aspect ratio and cells of about 0.55 nm, the two drops become 1.71 and $1.04\,k_BT$ and the rise $0.67\,k_BT$. The rise is thus 0.6 to $0.7\,k_BT$, about 1 % of the barrier.

The uniform barriers on these meshes were 64 and 66 $k_BT$ rather than 60. Stepped sides, point dipoles and slightly different aspect ratios affect them, so the meshes serve here for the change on relaxation and not for the absolute barrier.

The eigenvalues of the matrix of second derivatives of the energy, taken with respect to small tilt angles of the cells on the coarser mesh, show whether these states are a minimum and a saddle. All are positive for the axial state. For the transverse state the lowest three are $-0.328$, $-0.003$ and $+0.654\,k_BT$. A mode of unit length that tilts all $n$ cells equally towards the axis turns each by $1/\sqrt n$. Since $E_b\sin^2\theta$ has second derivative $-2E_b$ at $\theta=90^\circ$, its eigenvalue would be $-2E_b/n$. The mesh has $1223/1.443^3\approx407$ cells and a uniform barrier of $66.5\,k_BT$, so this estimate is $-0.327\,k_BT$, close to the first value. The second is rotation about the axis, which costs nothing in a true cylinder. The square mesh adds a weak fourfold anisotropy: relaxed with its moment along the cell diagonal, the transverse state lies $\Delta=0.135\,k_BT$ lower, and an energy $-\Delta\sin^22\varphi$ gives the eigenvalue $-8\Delta/n\approx-0.003\,k_BT$. On this mesh the diagonal state, with lowest eigenvalues $-0.326$, $+0.003$ and $+0.657\,k_BT$, has a single unstable mode, and the rise through it is $0.47\,k_BT$. This difference between directions is an artefact of the stepped sides. The transverse state therefore behaves as the saddle for coherent reversal.

This does not exclude a different path with a lower saddle. In a sufficiently tall cylinder such a path must exist: the coherent barrier grows without bound, almost linearly once $h\gg D$, whereas a domain wall moving along the cylinder has an energy that stops growing with $h$.

**Comparison with devices.** The chosen magnetization and diameter lie in the rough range of CoFeB-type free layers in memory cells that use perpendicular shape anisotropy. A layer of about 16 nm is much thicker than the film of one or two nanometres used when interface anisotropy supplies the stability. One assumption that does not carry over to a layer next to an oxide barrier is the absence of interface anisotropy. A rough value of 1 mJ/m² at one interface with an oxide barrier adds $19\,k_BT$ if the whole layer rotates together. At the calculated slope, the height needed for $60\,k_BT$ would then fall by about 2 nm.

Other changes reduce the margin. At 85 °C, with $M_s$ and $h$ held fixed, the same energy is $50\,k_BT$ at the new temperature; restoring 60 requires $h=16.7$ nm. A 5 % loss of $M_s$ at 300 K and fixed height lowers the barrier to $54\,k_BT$, since $E_b\propto M_s^2$. Heating also reduces $M_s$, so a cell specified for 85 °C needs more height than the fixed-$M_s$ figure if shape alone must supply the barrier.

## Calculated quantities

```
diameter D = 10.0 nm
magnetization Ms = 1.40 MA/m
temperature T = 300 K
target barrier = 60 kT = 2.4852e-19 J
mu0 Ms^2 / 4 = 6.1575e+05 J/m^3
reduced target s = 0.51388
aspect ratio where Nz = 1/3: 0.9065
height at that ratio = 9.065 nm
hand iterate 0: tau = 1.78712
hand iterate 1: tau = 1.58469
hand iterate 2: tau = 1.56079
hand iterate 3: tau = 1.55760
hand iterate 4: tau = 1.55717
hand iterate 5: tau = 1.55711
full solution tau = 1.55738
required height h = 15.574 nm
volume V = 1223.2 nm^3
Nz = 0.22335, four-term series = 0.22329
Nx from side charges = 0.38833
barrier from surface charges = 60.0000 kT
barrier density E_b/V = 2.0318e+05 J/m^3
slope dE_b/dh = 10.102 kT/nm
centre factor = 0.15853
barrier if centre factor is misused = 95.36 kT
anisotropy field mu0 Hk = 0.2903 T
barrier in 20 mT opposing field = 52.02 kT
barrier at 85 C, same Ms = 50.26 kT(85 C)
height for 60 kT at 85 C, same Ms = 16.714 nm
barrier with Ms 5 % lower = 54.15 kT
interface anisotropy assumed = 1.0 mJ/m^2
its added barrier, one interface = 18.96 kT
exchange stiffness assumed = 15 pJ/m
exchange length = 3.49 nm
mesh cell 1.443 nm: uniform barrier 66.46 kT
  relaxation lowers axial state by 1.64 kT
  relaxation lowers transverse state by 1.03 kT
  change of barrier on relaxation = +0.61 kT
mesh cell 0.985 nm: uniform barrier 64.12 kT
  relaxation lowers axial state by 1.67 kT
  relaxation lowers transverse state by 1.11 kT
  change of barrier on relaxation = +0.56 kT
mesh shift of that change = -0.04 kT
lowest axial Hessian eigenvalue = 0.3219 kT
lowest three transverse Hessian eigenvalues = -0.3280, -0.0026, 0.6542 kT
```
